# Does a thicker gate dielectric always make the GaN threshold more positive?

## Question

I am designing a normally-off GaN transistor with a recessed AlGaN barrier and an insulated gate. My reasoning was this: a thicker insulator weakens the gate's hold on the channel, so more gate voltage is needed to turn the device on, so the threshold voltage moves in the positive direction. A thick dielectric should then help me to get a normally-off device.

A colleague objects that there may be net positive charge at the interface between the insulator and the barrier. Does that charge merely shift all my thresholds by a constant, or does it change how they depend on thickness? And is my argument sound if that charge is absent?

## Answer

The first half of your reasoning is right: a thicker insulator does weaken the gate's control. The step from there to a more positive threshold does not follow. Weaker control enlarges the voltage needed to produce a given change of charge, but it does not tell you in which direction the threshold itself moves. To find that direction, one has to count the charge beneath the insulator.

### Model and conventions

Let depth \(z\) increase from the gate towards the buffer. The layers are metal, insulator (thickness \(t_i\), permittivity \(\varepsilon_i\)), barrier (\(t_b\), \(\varepsilon_b\)) and GaN channel with its buffer. The elementary charge \(q\) is positive. Charges per area are written as number densities:

- \(N_{\rm pol}>0\) is the polarization sheet at the barrier/channel junction.
- \(N_{\rm int}\) is the net sheet at the insulator/barrier interface. It is defined by the jump of \(\varepsilon E\) there, so it already contains the polarization charge of the barrier's upper face as well as fixed and trapped charge. It can have either sign.
- \(N_{\rm buf}\ge 0\) counts the ionized acceptors in the depleted part of the buffer. Their charge is negative, and below them the field is zero.

The source is grounded, and its Fermi level is the zero of energy. Threshold is the gate voltage at which the channel's conduction-band edge, at the junction, meets the Fermi level, with the electrons' own charge left out. This is an idealized definition; its error is examined below. For now the insulator has no charge in its volume, and none of the sheet densities depends on \(t_i\).

### The fields at threshold

Across a charged sheet, Gauss's law says that \(\varepsilon E\) just below the sheet minus \(\varepsilon E\) just above it equals the charge per area. We start at the bottom, where the field is known.

Between the top of the channel and the field-free region lies the charge \(-qN_{\rm buf}\). Hence

\[
0-(\varepsilon E)_{\rm channel\ top}=-qN_{\rm buf}
\quad\Rightarrow\quad
(\varepsilon E)_{\rm channel\ top}=qN_{\rm buf}.
\]

Crossing the junction upwards, we subtract its charge:

\[
\varepsilon_bE_b=qN_{\rm buf}-qN_{\rm pol}=-q(N_{\rm pol}-N_{\rm buf}).
\]

Crossing the insulator/barrier interface, we subtract that charge too:

\[
\varepsilon_iE_i=-q(N_{\rm pol}-N_{\rm buf})-qN_{\rm int}=-qS,
\qquad
S=N_{\rm pol}+N_{\rm int}-N_{\rm buf}.
\]

So \(qS\) is the total charge per area beneath the insulator at threshold. The metal carries the opposite charge, \(-qS\).

### From fields to threshold voltage

Since \(E=-d\phi/dz\), the electrostatic potential at the gate end of the insulator exceeds that at the junction by

\[
\phi_g-\phi_j=\int E\,dz=E_it_i+E_bt_b
=-\frac{qS\,t_i}{\varepsilon_i}-\frac{q(N_{\rm pol}-N_{\rm buf})t_b}{\varepsilon_b}.
\]

Now follow the conduction-band edge, divided by \(q\). The metal's Fermi level is at \(-V_G\). The insulator's band edge at the metal lies higher by the barrier height \(\Phi_M\). On the way down to the junction the edge changes by \(+(\phi_g-\phi_j)\), because electron energy is \(-q\phi\). It also drops by the band steps \(\Delta_{ib}\) (insulator to barrier) and \(\Delta_{bc}\) (barrier to channel). At threshold it must arrive at zero:

\[
-V_{\rm th}+\Phi_M+(\phi_g-\phi_j)-\Delta_{ib}-\Delta_{bc}=0.
\]

With \(\Phi_0=\Phi_M-\Delta_{ib}-\Delta_{bc}\), this gives

\[
V_{\rm th}=\underbrace{\Phi_0-\frac{q(N_{\rm pol}-N_{\rm buf})t_b}{\varepsilon_b}}_{V_0}
-\frac{q(N_{\rm pol}+N_{\rm int}-N_{\rm buf})}{\varepsilon_i}\,t_i .
\]

The threshold is a straight line in \(t_i\), with intercept \(V_0\) and slope

\[
\frac{dV_{\rm th}}{dt_i}=-\frac{qS}{\varepsilon_i}.
\]

### What the interface charge does

Compare two gates that differ only in \(N_{\rm int}\). Everything else cancels:

\[
V_{\rm th}(N_{\rm int})-V_{\rm th}(0)=-\frac{qN_{\rm int}t_i}{\varepsilon_i}.
\]

Your colleague's charge is therefore not a constant offset. If it is net positive, it moves the threshold negative by an amount proportional to the insulator thickness. The charge sits a distance \(t_i\) from the metal, and the voltage needed to balance it grows with that distance.

The interface charge is not the whole story, however. The slope is set by \(S\), and there are three cases:

- \(S>0\): a thicker insulator makes the threshold more negative.
- \(S=0\): the threshold does not depend on thickness.
- \(S<0\): a thicker insulator makes the threshold more positive, as you expected.

When \(N_{\rm pol}>N_{\rm buf}\), net positive \(N_{\rm int}\) is sufficient for the first case but not necessary. Even with \(N_{\rm int}=0\) the junction's polarization charge drives the threshold negative. Your expectation requires

\[
N_{\rm int}<-(N_{\rm pol}-N_{\rm buf}),
\]

which means a net negative interface charge large enough to outweigh the rest.

### Where the original argument goes wrong

Let the channel hold \(n\) electrons per area. Their negative charge lies below the junction, just as the acceptors' does, so \(N_{\rm buf}\) is replaced by \(N_{\rm buf}+n\) in both fields. The band edge at the junction now lies at \(-q\psi(n)\) relative to the Fermi level, where \(\psi\) is positive at high density and negative at low density, so the right-hand side of the band condition becomes \(-\psi\) instead of zero. Together,

\[
V_G(n)=V_{\rm th}+\psi(n)+qn\left(\frac{t_i}{\varepsilon_i}+\frac{t_b}{\varepsilon_b}\right).
\]

The last term is your weaker control: the swing needed for a given \(n\) grows with \(t_i\). But it is measured from \(V_{\rm th}\), and \(V_{\rm th}\) itself moves. To empty the channel, the metal has to carry the charge \(-qS\). If \(S>0\) this charge is negative, and a more distant gate needs a more negative voltage to hold the channel empty. The device becomes harder to turn off. Whether it also becomes harder to turn on depends on the density wanted: at fixed \(n\), the gate voltage changes with thickness at the rate \(-q(S-n)/\varepsilon_i\). While the barrier is empty, it falls for \(n<S\) and rises for \(n>S\). If \(N_{\rm int}>0\), then \(S\) exceeds \(N_{\rm pol}-N_{\rm buf}\), and the barrier begins to fill before the channel density reaches \(S\). The electrons in the barrier then also lie beneath the insulator, and the sign changes where channel and barrier electrons together equal \(S\).

Your intuition fits an n-channel MOS gate without polarization charge or interface charge. There \(N_{\rm pol}=N_{\rm int}=0\), so \(S=-N_{\rm buf}\) and the slope is \(+qN_{\rm buf}/\varepsilon_i\). The gate must supply positive charge to balance the acceptors, and a thicker insulator makes that cost more positive voltage. The same law covers both devices; the sign of the charge differs.

### A worked case

Take these round model parameters: \(\Phi_M=3.5\) V, \(\Delta_{ib}=1.8\) V and \(\Delta_{bc}=0.3\) V, so \(\Phi_0=1.4\) V. The recessed barrier is 5 nm thick, and insulator and barrier both have relative permittivity 9. The sheets are \(N_{\rm pol}=1.0\times10^{13}\) and \(N_{\rm buf}=6\times10^{11}\ \mathrm{cm^{-2}}\), the latter from \(2\times10^{16}\ \mathrm{cm^{-3}}\) acceptors over 300 nm.

One conversion serves throughout: with this permittivity, a sheet of \(10^{12}\ \mathrm{cm^{-2}}\) produces 0.0201 V per nm. The barrier term contains \(N_{\rm pol}-N_{\rm buf}=9.4\times10^{12}\ \mathrm{cm^{-2}}\), so

\[
V_0=1.4-9.4\times0.0201\times5=1.4-0.945=0.455\ \text{V}.
\]

With a net positive \(N_{\rm int}=5\times10^{12}\ \mathrm{cm^{-2}}\), the total is \(S=1.44\times10^{13}\ \mathrm{cm^{-2}}\), and the slope is \(-14.4\times0.0201=-0.29\) V/nm. At 20 nm,

\[
V_{\rm th}=0.455-0.2895\times20=-5.3\ \text{V}.
\]

The thresholds for four interface charges, in V, are:

| \(N_{\rm int}\) (\(10^{12}\ \mathrm{cm^{-2}}\)) | 5 nm | 10 nm | 20 nm |
|---|---|---|---|
| +5 | −0.99 | −2.44 | −5.34 |
| 0 | −0.49 | −1.43 | −3.32 |
| −9.4 | 0.46 | 0.46 | 0.46 |
| −15 | 1.02 | 1.58 | 2.71 |

The difference between the first two rows, taken before rounding, is the effect of the interface charge alone: −0.50, −1.01 and −2.01 V. It doubles whenever the thickness doubles. The second row shows that with zero net interface charge the threshold still falls. Zero net charge is not the same as an interface free of fixed charge, however. On a metal-polar barrier the upper face carries a negative polarization sheet \(-(N_{\rm pol}+N_{\rm GaN})\), where \(qN_{\rm GaN}\) is the magnitude of the spontaneous polarization of GaN. With the commonly used value \(0.034\ \mathrm{C/m^2}\), \(N_{\rm GaN}\approx2.1\times10^{13}\ \mathrm{cm^{-2}}\), so this sheet is about \(-3.1\times10^{13}\ \mathrm{cm^{-2}}\). The second row therefore already assumes about \(3.1\times10^{13}\ \mathrm{cm^{-2}}\) of compensating positive charge. With no fixed or trapped charge at all, \(S=-(N_{\rm GaN}+N_{\rm buf})\approx-2.2\times10^{13}\ \mathrm{cm^{-2}}\), and the threshold would rise by about 0.44 V/nm. The answer to your last question thus depends on what is absent: if only the net charge vanishes, the threshold falls; if the upper-face polarization charge is left largely uncompensated, it rises, because \(S<0\) and not because the control is weaker. The third row is the balance point, where the insulator has no field at threshold. In the fourth row the trend is reversed.

The weaker control is present too. For \(N_{\rm int}=+5\times10^{12}\ \mathrm{cm^{-2}}\), raising the electron density from \(1\times10^{12}\) to \(3\times10^{12}\ \mathrm{cm^{-2}}\) takes 0.49 V with the 5 nm insulator and 1.09 V with the 20 nm one. The increase agrees with \(2\times0.0201\times15=0.60\) V. So the gate loses control while the threshold moves negative.

### How good is the idealized threshold?

The numerical output also gives thresholds from a nonlinear Poisson solution with Fermi–Dirac electrons in channel and barrier. There the gate voltages at \(n_1=1\times10^{12}\) and \(n_2=3\times10^{12}\ \mathrm{cm^{-2}}\) are extrapolated linearly to zero density. These thresholds lie about 0.007 V above the formula for every entry in the table.

The expression for \(V_G(n)\) shows why the offset is the same everywhere. Linear extrapolation removes the term proportional to \(n\) and leaves

\[
V_{\rm extrapolated}-V_{\rm th}
=\psi(n_1)-n_1\,\frac{\psi(n_2)-\psi(n_1)}{n_2-n_1}.
\]

This contains neither \(t_i\) nor \(N_{\rm int}\), because \(\psi(n)\) is fixed by the channel and buffer alone. The small size of the offset belongs to this choice of densities; the slope with thickness does not depend on that choice as long as the barrier stays nearly empty.

The solution treats electrons semiclassically. Subband quantization would alter \(\psi(n)\) and hence the offset. At a given \(n\), the fields in barrier and channel do not depend on \(t_i\), so within this model that correction would not change the slope either.

The expression for \(V_G(n)\) also assumes an empty barrier. At the upper density, with the 20 nm insulator and positive \(N_{\rm int}\), the computed barrier population is about \(3\times10^{-5}\) of the channel's. The barrier begins to fill when the channel density approaches \(N_{\rm pol}-N_{\rm buf}\), and the expression then fails. In this device that happens around zero gate voltage, roughly 5 V above threshold.

### Consequences for a normally-off design

Take \(V_{\rm th}>0\) as the condition for normally-off. It is a minimum: at \(V_G=V_{\rm th}\) the semiclassical channel still holds about \(10^{11}\ \mathrm{cm^{-2}}\) electrons, and reducing this to \(10^{9}\ \mathrm{cm^{-2}}\) takes roughly 0.16 V less. A device with low off-current needs a margin, so the limits below are optimistic. If both \(V_0\) and \(S\) are positive, setting \(V_{\rm th}=0\) gives the thickness at which this is lost:

\[
t^*=\frac{\varepsilon_iV_0}{qS}=\frac{0.455\ \text{V}}{0.2895\ \text{V/nm}}=1.6\ \text{nm}
\]

for the positive interface charge above. The model leaves out tunnelling, so this is not a proposal for a 1.6 nm insulator. It says that, with this interface charge, a recess to 5 nm does not by itself secure normally-off operation with an insulator of 5 nm or more.

Conversely, fix \(t_i\) and ask which interface charge is allowed. From \(V_0-qSt_i/\varepsilon_i>0\) we get \(S<\varepsilon_iV_0/(qt_i)\), and therefore

\[
N_{\rm int}<\frac{\varepsilon_iV_0}{qt_i}-(N_{\rm pol}-N_{\rm buf}).
\]

At 20 nm the first term is \(0.455/(20\times0.0201)=1.13\), in units of \(10^{12}\ \mathrm{cm^{-2}}\). The limit is \(1.13-9.4=-8.3\) in the same units. Bringing the net sheet to zero is thus not enough here; it has to be clearly negative. With the upper-face polarization sheet of about \(-31\) in the same units, the compensating positive charge must stay below about 23. Other changes that help are a smaller \(N_{\rm pol}\), a thinner barrier or a larger \(\Phi_0\), which raise \(V_0\), and a larger \(\varepsilon_i/t_i\), which reduces the penalty from positive \(S\). They need not suffice singly. At 20 nm with \(N_{\rm int}=0\) and the other parameters unchanged, even a vanishing barrier thickness would leave the threshold at \(1.4-9.4\times0.0201\times20=-2.4\) V. This limit keeps \(N_{\rm pol}+N_{\rm int}\) fixed. It is not a prediction for a fully recessed gate, whose single insulator/GaN interface has its own net charge.

### If the insulator itself is charged

Suppose the insulator also holds a uniform positive charge of number density \(n_i\). At height \(y\) above its lower interface, the charge beneath is \(q(S+n_iy)\), so \(\varepsilon_iE_i(y)=-q(S+n_iy)\). Integrating over the insulator,

\[
\int_0^{t_i}E_i\,dy=-\frac{qSt_i}{\varepsilon_i}-\frac{qn_it_i^2}{2\varepsilon_i}.
\]

The second term is the extra threshold shift. The slope becomes \(-q(S+n_it_i)/\varepsilon_i\), so the curve now bends downwards.

For \(n_i=2\times10^{18}\ \mathrm{cm^{-3}}\) the extra shifts at 5, 10 and 20 nm are −0.05, −0.20 and −0.80 V: four times as much for each doubling. At 20 nm the volume contains \(4\times10^{12}\ \mathrm{cm^{-2}}\). The same amount placed at the lower interface would give \(-4\times0.0201\times20=-1.6\) V, twice as much, because the uniform charge lies on average half as far from the metal.

This can also produce a maximum. With \(S<0\) and \(n_i>0\), the threshold first rises with thickness and then falls, turning where \(S+n_it_i=0\). For the last row of the table, \(S=-5.6\times10^{12}\ \mathrm{cm^{-2}}\), and the turning point would be at \(5.6\times10^{12}/(2\times10^{18})\ \text{cm}=28\) nm.

### Reading measured thresholds

**The slope gives \(S\), not \(N_{\rm int}\).** For a straight line, \(S=-(\varepsilon_i/q)\,dV_{\rm th}/dt_i\), and then \(N_{\rm int}=S-N_{\rm pol}+N_{\rm buf}\). In the second row of the table, attributing the whole slope to the interface would report \(9.4\times10^{12}\ \mathrm{cm^{-2}}\) where the net interface charge is zero.

**The intercept need not equal the threshold of a Schottky gate.** With metal directly on the barrier and a barrier height \(\Phi_S\), the same band count gives

\[
V_{\rm th}^{\rm Schottky}=\Phi_S-\Delta_{bc}-\frac{q(N_{\rm pol}-N_{\rm buf})t_b}{\varepsilon_b}.
\]

Subtracting this from the insulated-gate result,

\[
V_{\rm th}-V_{\rm th}^{\rm Schottky}=(\Phi_M-\Delta_{ib}-\Phi_S)-\frac{qSt_i}{\varepsilon_i}.
\]

If the bracket is positive, a thin first layer can raise the threshold even though \(S>0\) and each further nanometre lowers it. A comparison of one Schottky gate with one insulated gate therefore does not reveal the thickness trend.

**Traps need a defined state.** At threshold the barrier's band edge at the insulator interface lies \(\Delta_{bc}+q(N_{\rm pol}-N_{\rm buf})t_b/\varepsilon_b=0.3+0.945\approx1.2\) V, times \(q\), above the Fermi level. This position does not contain \(t_i\). Interface traps in equilibrium with the channel would therefore have the same occupancy at threshold for every insulator thickness, and the straight line survives if \(N_{\rm int}\) is taken in that state. If the traps are too slow to equilibrate, their charge depends on the bias history, and samples of different thickness may carry different \(N_{\rm int}\). The line can then bend or shift between sweeps. The same caution applies if growing a thicker film changes the interface charge itself.

## Computed values

```
temperature 300 K; electron mass ratio 0.2
relative permittivity: insulator 9.0, barrier 9.0, GaN 8.9
metal/insulator barrier 3.5 eV; band steps 1.8, 0.3 eV
PHI0 = 1.40 V; barrier thickness 5 nm
buffer acceptors 2.0e+16 cm^-3 over 300 nm
N_pol = 1.00e+13 cm^-2; N_buf = 6.00e+11 cm^-2
balancing N_int = -9.40e+12 cm^-2
voltage across barrier at threshold = 0.945 V
zero-thickness intercept V0 = 0.455 V
N_int = 5.00e+12 cm^-2: S = 1.44e+13 cm^-2, slope = -0.2895 V/nm
  t_i 5 nm: V_th formula -0.993 V, Poisson -0.986 V
  t_i 10 nm: V_th formula -2.440 V, Poisson -2.433 V
  t_i 20 nm: V_th formula -5.335 V, Poisson -5.329 V
N_int = 0.00e+00 cm^-2: S = 9.40e+12 cm^-2, slope = -0.1890 V/nm
  t_i 5 nm: V_th formula -0.490 V, Poisson -0.483 V
  t_i 10 nm: V_th formula -1.435 V, Poisson -1.428 V
  t_i 20 nm: V_th formula -3.325 V, Poisson -3.318 V
N_int = -9.40e+12 cm^-2: S = -1.00e-04 cm^-2, slope = 0.0000 V/nm
  t_i 5 nm: V_th formula 0.455 V, Poisson 0.462 V
  t_i 10 nm: V_th formula 0.455 V, Poisson 0.462 V
  t_i 20 nm: V_th formula 0.455 V, Poisson 0.462 V
N_int = -1.50e+13 cm^-2: S = -5.60e+12 cm^-2, slope = 0.1126 V/nm
  t_i 5 nm: V_th formula 1.018 V, Poisson 1.025 V
  t_i 10 nm: V_th formula 1.581 V, Poisson 1.588 V
  t_i 20 nm: V_th formula 2.707 V, Poisson 2.714 V
shift by positive N_int alone, 5 nm (Poisson) = -0.503 V
shift by positive N_int alone, 10 nm (Poisson) = -1.005 V
shift by positive N_int alone, 20 nm (Poisson) = -2.011 V
insulator field magnitude, positive N_int = 2.90 MV/cm
gate swing for density 1e+12 to 3e+12 cm^-2: 0.486 V at 5 nm, 1.089 V at 20 nm
barrier/channel electron ratio at upper density = 2.6e-05
insulator bulk charge density = 2.0e+18 cm^-3
  extra shift at 5 nm (Poisson) = -0.050 V
  extra shift at 10 nm (Poisson) = -0.201 V
  extra shift at 20 nm (Poisson) = -0.804 V
MOS control, total insulator 10 nm: V_th = 1.527 V
MOS control, total insulator 25 nm: V_th = 1.708 V
normally-off lost above t_i = 1.57 nm for positive N_int
  Poisson threshold there = 0.007 V
largest N_int for normally-off at 20 nm = -8.27e+12 cm^-2
  Poisson threshold there = 0.007 V
```
